# Zero-energy scattering and threshold capture in the r⁻⁴ ion–atom potential: a numerical check

```python
"""
Result under test: for the attraction V = -C4/r^4 outside a small core,
a core without absorption gives the zero-energy s wave u = r sin(beta/r + phi),
beta = sqrt(2 mu C4)/hbar, with real phi and the scattering length
a = -beta cot(phi), and a fully absorbing core gives
the threshold capture rate 4 pi hbar beta/mu, twice the Langevin rate.
Symbols: r distance, mu reduced mass, k wave number, ell angular momentum,
phi short-range phase, rho reflection amplitude of the core.
All scattering calculations use beta = 1 as the unit of length.
"""
import numpy as np
import mpmath as mp
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gamma
from scipy import constants as sc


def propagate(w, r0, r1, u, du):
    """Integrate u'' = -w(r) u from r0 to r1."""
    sol = solve_ivp(lambda r, y: np.array([y[1], -w(r) * y[0]]), (r0, r1),
                    np.array([u, du], dtype=complex), method="DOP853",
                    rtol=1e-11, atol=1e-13)
    assert sol.success
    return sol.y[0, -1], sol.y[1, -1]


# --- Zero-energy solutions inserted in the radial equation
mp.mp.dps = 30
for ell in range(3):
    def trial(r, ell=ell):
        return mp.sqrt(r) * mp.hankel1(ell + mp.mpf(1) / 2, 1 / r)
    for r in (mp.mpf("0.3"), mp.mpf("1.7")):
        residual = mp.diff(trial, r, 2) + (1 / r**4 - ell * (ell + 1) / r**2) * trial(r)
        assert abs(residual) < 1e-8 * abs(trial(r) / r**4)

# --- Scattering length for square-well cores, by direct integration
print("Square-well core of radius 0.1 beta, lengths in units of beta")
core_radius, k_small = 0.1, 1e-3
for kappa in (105.0, 115.0, 125.0):
    log_der = kappa / np.tan(kappa * core_radius)
    cot_total = core_radius - log_der * core_radius**2
    phi = (np.arctan2(1.0, cot_total) - 1 / core_radius) % np.pi
    a_formula = -1 / np.tan(phi)
    u, du = propagate(lambda r: kappa**2, 0.0, core_radius, 0.0, 1.0)
    r_far = 2e4
    uf, duf = propagate(lambda r: 1 / r**4, core_radius, r_far, u, du)
    a_direct = r_far - (uf / duf).real
    assert abs(a_direct - a_formula) < 1e-3 * (1 + a_formula**2)
    r_end = 50 / k_small
    uk, duk = propagate(lambda r: k_small**2 + 1 / r**4, core_radius, r_end, u, du)
    delta = np.arctan2(k_small * uk.real, duk.real) - k_small * r_end
    a_energy = -np.tan(delta) / k_small
    assert abs(a_energy - a_formula) < 5e-3 * (1 + a_formula**2)
    print(f" kappa*beta={kappa:.0f}: phi={phi:.4f} rad, a formula={a_formula:.4f},"
          f" a direct={a_direct:.4f}, -tan(delta)/k at k*beta=0.001: {a_energy:.4f}")

# --- WKB short-range phase for a repulsive r^-8 core
print("Repulsive r^-8 core, inner turning point r_in, lengths in beta")
wkb_errors = []
for r_in in (0.05, 0.02):
    phase_integral = quad(lambda t: np.sqrt(1 - t**4), 0, 1)[0] / r_in
    a_wkb = -np.tan(phase_integral - np.pi / 4)
    r_far = 2e4
    u, du = propagate(lambda r: (1 - (r_in / r)**4) / r**4, 0.6 * r_in, r_far, 0.0, 1.0)
    a_direct = r_far - (u / du).real
    phi_direct = np.arctan2(1.0, -a_direct)
    difference = phi_direct - (3 * np.pi / 4 - phase_integral)
    error = abs((difference + np.pi / 2) % np.pi - np.pi / 2)
    wkb_errors.append(error)
    print(f" r_in={r_in:.2f}: Phi={phase_integral:.4f} rad, a WKB={a_wkb:.4f},"
          f" a direct={a_direct:.4f}, phase error={error:.5f} rad")
assert wkb_errors[0] < 0.01 and wkb_errors[1] < 0.6 * wkb_errors[0]


def capture(k, ell=0, rho=None):
    """Capture probability of one partial wave from outward integration.

    rho=None starts from a purely ingoing WKB wave at small r; otherwise the
    core reflects with amplitude rho (s wave only).
    """
    r0, r1 = 0.02, 50 / k

    def w(r):
        return k * k + 1 / r**4 - ell * (ell + 1) / r**2

    def local(r):
        slope = -4 / r**5 + 2 * ell * (ell + 1) / r**3
        return np.sqrt(w(r)), slope / (4 * w(r))

    if rho is None:
        q, s = local(r0)
        u = 1 / np.sqrt(q)
        du = (-1j * q - s) * u
    else:
        inward, outward = np.exp(1j / r0), rho * np.exp(-1j / r0)
        u = r0 * (inward + outward)
        du = inward + outward - 1j / r0 * (inward - outward)
    flux = -(np.conj(u) * du).imag      # conserved, since w is real
    u, du = propagate(w, r0, r1, u, du)
    q, s = local(r1)
    incoming = abs(q * u + 1j * (du + s * u))**2 / (4 * q)
    outgoing = abs(q * u - 1j * (du + s * u))**2 / (4 * q)
    probability = flux / incoming
    assert abs(probability + outgoing / incoming - 1) < 1e-6
    return probability


# --- Full absorption: from threshold to the classical regime
print("Fully absorbing core: s-wave probability P0 and total cross section")
ratios = {}
for k in (0.001, 0.01, 0.1, 1.0, 10.0):
    total = 0.0
    for ell in range(40):
        p = capture(k, ell)
        if ell == 0:
            p0 = p
        total += (2 * ell + 1) * p
        if (2 * ell + 1) * p < 1e-7 * total:
            break
    ratios[k] = total / (2 * k)
    if k == 0.001:
        slope = (1 - p0 / (4 * k)) / k
    print(f" k*beta={k:g}: P0={p0:.6f}, P0/(4 k beta)={p0 / (4 * k):.4f},"
          f" sigma/sigma_Langevin={ratios[k]:.4f}")
assert abs(ratios[0.001] - 2) < 0.01
assert abs(ratios[10.0] - 1) < 0.05
assert abs(slope - 2) < 0.1
print(f" (1 - P0/(4 k beta))/(k beta) at k*beta=0.001: {slope:.3f}")

# --- Threshold law of the higher partial waves
for ell in (1, 2):
    nu, k = ell + 0.5, 0.01
    law = 4 * np.pi**2 * (k / 4)**(2 * nu) / (gamma(nu) * gamma(nu + 1))**2
    direct = capture(k, ell)
    assert abs(direct / law - 1) < 0.01
    print(f" l={ell}, k*beta=0.01: P direct={direct:.4e}, threshold law={law:.4e}")

# --- Partly reflecting core
print("Partly reflecting core: rate divided by fully absorbing threshold rate")
for rho in (0.5, -0.5, 0.5j):
    factor = ((1 - rho) / (1 + rho)).real
    direct = capture(1e-3, 0, rho) / (4e-3)
    assert abs(direct / factor - 1) < 0.02
    print(f" rho={complex(rho):.1f}: formula={factor:.4f}, direct at k*beta=0.001: {direct:.4f}")
angles = 2 * np.pi * np.arange(1000) / 1000
rho_circle = 0.5 * np.exp(1j * angles)
average = np.mean(((1 - rho_circle) / (1 + rho_circle)).real)
assert abs(average - 1) < 1e-10
print(f" average of the threshold formula over the phase of rho at |rho|=0.5: {average:.4f}")

# --- Classical critical impact parameter by minimization and root search
energy, c4 = 0.7, 1.3


def least_radial_energy(b):
    return minimize_scalar(
        lambda x: energy - energy * b**2 * np.exp(-2 * x) + c4 * np.exp(-4 * x),
        bounds=(-1.5, 2.0), method="bounded", options={"xatol": 1e-9}).fun


b_numeric = brentq(least_radial_energy, 0.5, 4.0)
b_formula = np.sqrt(2 * np.sqrt(c4 / energy))
assert abs(b_numeric - b_formula) < 1e-6
print(f"Classical test, E={energy}, C4={c4} (arbitrary units):"
      f" b_c numeric={b_numeric:.6f}, formula={b_formula:.6f}")

# --- Worked example with round model parameters
alpha, mass_u = 200.0, 20.0
mu = mass_u * sc.atomic_mass / sc.m_e
beta = np.sqrt(mu * alpha)
energy_scale = 1 / (2 * mu * beta**2)
kelvin = sc.physical_constants["hartree-kelvin relationship"][0]
a0 = sc.physical_constants["atomic unit of length"][0]
t0 = sc.physical_constants["atomic unit of time"][0]
rate_langevin = 2 * np.pi * beta / mu
rate_quantum = 4 * np.pi * beta / mu
to_cgs = a0**3 / t0 * 1e6
c4_si = alpha * a0**3 * sc.e**2 / (8 * np.pi * sc.epsilon_0)
langevin_si = 2 * np.pi * np.sqrt(2 * c4_si / (mass_u * sc.atomic_mass)) * 1e6
assert abs(langevin_si / (rate_langevin * to_cgs) - 1) < 1e-6
print("Worked example (model parameters)")
print(f" alpha={alpha:.0f} a.u., mu={mass_u:.0f} u = {mu:.1f} electron masses")
print(f" C4={alpha / 2:.0f} a.u., beta={beta:.1f} bohr = {beta * a0 * 1e9:.2f} nm")
print(f" energy at k*beta=1: {energy_scale:.4e} hartree,"
      f" over k_B: {energy_scale * kelvin * 1e6:.4f} microkelvin")
for eighths in (1, 2, 4, 6, 7):
    a_length = -beta / np.tan(eighths * np.pi / 8)
    print(f" phi={eighths}*pi/8: a={a_length + 0.0:.1f} bohr")
print(f" Langevin rate: {rate_langevin:.5f} a.u. = {rate_langevin * to_cgs:.4e} cm^3/s")
print(f" Langevin rate computed in SI: {langevin_si:.4e} cm^3/s")
print(f" Threshold capture rate: {rate_quantum:.5f} a.u. = {rate_quantum * to_cgs:.4e} cm^3/s")
print("ALL CHECKS PASSED")
```

It prints:

```
Square-well core of radius 0.1 beta, lengths in units of beta
 kappa*beta=105: phi=1.4330 rad, a formula=-0.1387, a direct=-0.1387, -tan(delta)/k at k*beta=0.001: -0.1377
 kappa*beta=115: phi=0.3618 rad, a formula=-2.6421, a direct=-2.6420, -tan(delta)/k at k*beta=0.001: -2.6410
 kappa*beta=125: phi=2.6192 rad, a formula=1.7369, a direct=1.7370, -tan(delta)/k at k*beta=0.001: 1.7380
Repulsive r^-8 core, inner turning point r_in, lengths in beta
 r_in=0.05: Phi=17.4804 rad, a WKB=-1.5138, a direct=-1.5015, phase error=0.00376 rad
 r_in=0.02: Phi=43.7010 rad, a WKB=1.8130, a direct=1.8194, phase error=0.00151 rad
Fully absorbing core: s-wave probability P0 and total cross section
 k*beta=0.001: P0=0.003992, P0/(4 k beta)=0.9980, sigma/sigma_Langevin=1.9960
 k*beta=0.01: P0=0.039189, P0/(4 k beta)=0.9797, sigma/sigma_Langevin=1.9595
 k*beta=0.1: P0=0.323008, P0/(4 k beta)=0.8075, sigma/sigma_Langevin=1.6218
 k*beta=1: P0=0.935092, P0/(4 k beta)=0.2338, sigma/sigma_Langevin=1.0134
 k*beta=10: P0=0.999972, P0/(4 k beta)=0.0250, sigma/sigma_Langevin=1.0006
 (1 - P0/(4 k beta))/(k beta) at k*beta=0.001: 2.006
 l=1, k*beta=0.01: P direct=4.4450e-07, threshold law=4.4444e-07
 l=2, k*beta=0.01: P direct=1.9754e-13, threshold law=1.9753e-13
Partly reflecting core: rate divided by fully absorbing threshold rate
 rho=0.5+0.0j: formula=0.3333, direct at k*beta=0.001: 0.3331
 rho=-0.5+0.0j: formula=3.0000, direct at k*beta=0.001: 2.9821
 rho=0.0+0.5j: formula=0.6000, direct at k*beta=0.001: 0.5993
 average of the threshold formula over the phase of rho at |rho|=0.5: 1.0000
Classical test, E=0.7, C4=1.3 (arbitrary units): b_c numeric=1.650921, formula=1.650921
Worked example (model parameters)
 alpha=200 a.u., mu=20 u = 36457.8 electron masses
 C4=100 a.u., beta=2700.3 bohr = 142.89 nm
 energy at k*beta=1: 1.8809e-12 hartree, over k_B: 0.5939 microkelvin
 phi=1*pi/8: a=-6519.1 bohr
 phi=2*pi/8: a=-2700.3 bohr
 phi=4*pi/8: a=-0.0 bohr
 phi=6*pi/8: a=2700.3 bohr
 phi=7*pi/8: a=6519.1 bohr
 Langevin rate: 0.46537 a.u. = 2.8509e-09 cm^3/s
 Langevin rate computed in SI: 2.8509e-09 cm^3/s
 Threshold capture rate: 0.93074 a.u. = 5.7019e-09 cm^3/s
ALL CHECKS PASSED
```
